**Stress-dependent oxidation: transport resistance as the integral of 1/(DS)**

The program tests the steady flux J = (a_in − a_out)/∫dx/(DS) of a neutral, dilute oxidant through a planar oxide. D is the local diffusivity, S the local solubility, c the concentration and a = c/S the equivalent gas pressure. A hopping master equation with 800 bonds, built from site and saddle energies, is solved as a linear system and compared with the integral. The assertions cover the flux with an interface reaction, the concentration at mid-thickness and at the interface, zero flux at equal activities, and flow from the face of lower concentration to the face of higher concentration. They also confirm that, at fixed activities, the flux depends on the sum of the migration and solution volumes and not on how it is divided. For the 200 nm example both routes give 4.38×10¹² cm⁻² s⁻¹, while a Fick model without the solubility drift gives a flux 31% higher. With rough inputs, the anisotropy of the migration volume changes the flux by between −8% and +16%, and an isotropic activation volume of 0.01 nm³ for the reaction lowers it by 8%. The size and sign of the effect of viscous relaxation are not established. The program's 9% rise uses the relaxation time of a pure shear stress, viscosity over shear modulus. A film held in its plane relaxes in six times the viscosity over the biaxial modulus, about twice as long here, and the flux would then fall by about 2%. Both percentages assume a constant growth rate. The film grew faster when it was thinner, which lowers both flux estimates by a further one to two percentage points.

## Verification by program

```python
"""
Result under test: a neutral dilute oxidant crossing a planar oxide whose stress
changes both diffusivity D(x) and solubility S(x) has the steady flux
    J = (a_in - a_out) / integral dx/(D S),
where a = c/S is the equivalent gas pressure and c the concentration.
An interface reaction J = k c adds the resistance 1/(k S) at the interface.
D = D0 exp(-P v_mig/kT), S = S0 exp(-P v_sol/kT), P = pressure (compression > 0).
Internal units: cm, s, Torr, GPa, nm^3, eV. Coordinate u = x/thickness,
u = 0 at the gas surface and u = 1 at the substrate.
The independent road is a hopping master equation with site and saddle energies.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

# Round model parameters, rough regime of dry thermal oxidation of silicon
T = 950.0 + const.zero_Celsius      # K
kT = const.k * T / const.e          # eV
GPA_NM3 = 1e9 * 1e-27 / const.e     # eV in one GPa nm^3
THICK = 200e-7                      # cm
GAS = 760.0                         # Torr
D0 = 5e-9                           # cm^2/s
S0 = 7e13                           # cm^-3 Torr^-1
K_REACT = 2.5e-4                    # cm/s
V_MIG = 0.03                        # nm^3
V_SOL = 0.02                        # nm^3
P_INT = 0.3                         # GPa
N_OXIDE = 2.2e22                    # O2 molecules built into 1 cm^3 of oxide


def diffusivity(P, v_mig=V_MIG):
    return D0 * np.exp(-P * v_mig * GPA_NM3 / kT)


def solubility(P, v_sol=V_SOL):
    return S0 * np.exp(-P * v_sol * GPA_NM3 / kT)


def linear_stress(u):
    return P_INT * u


def wavy_stress(u):
    return P_INT * (0.4 + 0.8 * np.sin(5 * u))


def resistance(stress, v_mig=V_MIG, v_sol=V_SOL, upper=1.0):
    """Thickness integral of 1/(D S), in Torr cm^2 s."""
    def integrand(u):
        return 1 / (diffusivity(stress(u), v_mig) * solubility(stress(u), v_sol))
    return THICK * quad(integrand, 0, upper, epsabs=0, epsrel=1e-10)[0]


def flux_with_reaction(stress, v_mig=V_MIG, v_sol=V_SOL, k=K_REACT):
    r_react = 1 / (k * solubility(stress(1.0), v_sol))
    return GAS / (resistance(stress, v_mig, v_sol) + r_react)


def hopping(stress, v_mig=V_MIG, v_sol=V_SOL, a_out=None, biased=True, n=800):
    """Steady hopping chain. Entry site in equilibrium with the gas; exit site
    held at activity a_out, or drained by the reaction if a_out is None.
    biased=False: equal forward and backward rates, i.e. plain Fick diffusion."""
    jump = THICK / n
    P_site = stress(np.linspace(0, 1, n + 1))
    P_mid = stress((np.arange(n) + 0.5) / n)
    if biased:
        site = P_site * v_sol * GPA_NM3
        saddle = P_mid * (v_sol + v_mig) * GPA_NM3
        right = D0 / jump**2 * np.exp(-(saddle - site[:-1]) / kT)
        left = D0 / jump**2 * np.exp(-(saddle - site[1:]) / kT)
    else:
        right = D0 / jump**2 * np.exp(-P_mid * v_mig * GPA_NM3 / kT)
        left = right.copy()
    c_in = solubility(P_site[0], v_sol) * GAS
    bands = np.zeros((3, n))
    rhs = np.zeros(n)
    bands[0, 1:] = left[1:]
    bands[1, :-1] = -(left[:-1] + right[1:])
    bands[2, :-1] = right[1:]
    rhs[0] = -right[0] * c_in
    if a_out is None:
        bands[1, -1] = -(left[-1] + K_REACT / jump)
    else:
        bands[1, -1] = 1.0
        bands[2, -2] = 0.0
        rhs[-1] = solubility(P_site[-1], v_sol) * a_out
    c = np.concatenate(([c_in], solve_banded((1, 1), bands, rhs)))
    bond_flux = jump * (right * c[:-1] - left * c[1:])
    return bond_flux.mean(), c


def close(value, reference, tol):
    return abs(value / reference - 1) < tol


# Symbolic: chemical-potential, drift and activity forms of the flux agree
x = sp.symbols('x', positive=True)
c_f, S_f, D_f = [sp.Function(name, positive=True)(x) for name in ('c', 'S', 'D')]
from_mu = -D_f * c_f * sp.diff(sp.log(c_f / S_f), x)
with_drift = -D_f * sp.diff(c_f, x) + D_f * c_f * sp.diff(S_f, x) / S_f
from_activity = -D_f * S_f * sp.diff(c_f / S_f, x)
assert sp.simplify(from_mu - with_drift) == 0
assert sp.simplify(from_mu - from_activity) == 0

# Closed form for linear stress against quadrature
beta = P_INT * (V_MIG + V_SOL) * GPA_NM3 / kT
R0 = THICK / (D0 * S0)
R_DS = resistance(linear_stress)
assert close(R0 * np.expm1(beta) / beta, R_DS, 1e-9)

# Main result with reaction: master equation against the integral
S_int = solubility(P_INT)
R_react = 1 / (K_REACT * S_int)
J = flux_with_reaction(linear_stress)
J_hop, c_hop = hopping(linear_stress)
assert close(J_hop, J, 1e-5)

# Concentration profile at mid-thickness and at the interface
a_mid = GAS - J * resistance(linear_stress, upper=0.5)
c_mid = solubility(linear_stress(0.5)) * a_mid
c_int = J / K_REACT
a_int = c_int / S_int
assert close(c_hop[400], c_mid, 1e-5)
assert close(c_hop[-1], c_int, 1e-5)
assert close(GAS - J * R_DS, a_int, 1e-9)

# Fick model: same D, no drift from the solubility gradient
R_D = resistance(linear_stress, v_sol=0.0)
J_fick = GAS / (R_D + 1 / (K_REACT * S0))
assert close(hopping(linear_stress, biased=False)[0], J_fick, 1e-5)
assert abs(J_fick / J - 1) > 0.1

# Equal activities: no flux although c varies; Fick predicts a flux
J_scale = GAS / R_DS
J_eq, c_eq = hopping(linear_stress, a_out=GAS)
J_eq_fick = hopping(linear_stress, a_out=GAS, biased=False)[0]
assert abs(J_eq) < 1e-9 * J_scale
assert np.allclose(c_eq, solubility(linear_stress(np.linspace(0, 1, 801))) * GAS,
                   rtol=1e-8)
assert J_eq_fick > 0.1 * J_scale

# Non-monotonic stress: oxidant flows to the face of higher concentration
A_OUT = 0.8 * GAS
J_wavy, c_wavy = hopping(wavy_stress, a_out=A_OUT)
J_wavy_formula = (GAS - A_OUT) / resistance(wavy_stress)
J_wavy_fick = hopping(wavy_stress, a_out=A_OUT, biased=False)[0]
assert close(J_wavy, J_wavy_formula, 1e-4)
assert c_wavy[-1] > c_wavy[0] and J_wavy > 0 > J_wavy_fick

# At fixed activities only the sum v_mig + v_sol matters
v_sum = V_MIG + V_SOL
for v_sol_try in (0.0, v_sum, -0.02):
    J_split = hopping(wavy_stress, v_sum - v_sol_try, v_sol_try, a_out=A_OUT)[0]
    assert close(J_split, J_wavy, 1e-7)
# D changes but D S does not: the flux is that of the unstressed oxide
J_cancel = hopping(linear_stress, 0.02, -0.02, a_out=0.0)[0]
assert close(J_cancel, GAS / R0, 1e-7)
assert resistance(linear_stress, 0.02, 0.0) > 1.1 * R0

# Unstressed reference and growth rate
J_free = GAS / (R0 + 1 / (K_REACT * S0))
growth = J / N_OXIDE                             # cm/s
growth_time = THICK / growth                     # s

# Neglected effects; the material inputs here are rough
in_plane = 1.5 * P_INT                           # GPa, biaxial compression
J_normal = flux_with_reaction(linear_stress, v_mig=0.0)
J_inplane = flux_with_reaction(linear_stress, v_mig=1.5 * V_MIG)
V_REACT = 0.01                                   # nm^3
k_stressed = K_REACT * np.exp(-P_INT * V_REACT * GPA_NM3 / kT)
J_k = flux_with_reaction(linear_stress, k=k_stressed)
VISCOSITY, SHEAR = 1e15, 3e10                    # Pa s, Pa
relax_time = VISCOSITY / SHEAR
relax_length = growth * relax_time               # cm


def relaxed_stress(u):
    return P_INT * np.exp(-(1 - u) * THICK / relax_length)


J_relaxed = flux_with_reaction(relaxed_stress)
transit = THICK**2 / diffusivity(P_INT)
GAS_DIFF, GAS_LAYER = 2.0, 1.0                   # cm^2/s, cm
gas_per_torr = const.torr / (const.k * T) * 1e-6  # cm^-3 Torr^-1
R_gas = GAS_LAYER / (GAS_DIFF * gas_per_torr)
c_surf = S0 * GAS
SITES = 1e20                                     # cm^-3
BIAXIAL_MODULUS = 80.0                           # GPa
self_stress = BIAXIAL_MODULUS * c_surf * V_SOL * 1e-21 / 3
self_exponent = (2 / 3) * self_stress * v_sum * GPA_NM3 / kT
assert transit < 1e-3 * min(relax_time, growth_time)

print(f"Temperature {T:.2f} K, kT {kT:.5f} eV")
print(f"Oxide thickness {THICK*1e7:.0f} nm, gas {GAS:.0f} Torr")
print(f"D0 {D0:.1e} cm2/s, S0 {S0:.1e} cm^-3 Torr^-1")
print(f"Reaction constant k {K_REACT:.2e} cm/s")
print(f"v_mig {V_MIG:.3f} nm3, v_sol {V_SOL:.3f} nm3")
print(f"Interface pressure {P_INT:.2f} GPa, biaxial {in_plane:.2f} GPa")
print(f"O2 per oxide volume {N_OXIDE:.2e} cm^-3")
print(f"P*v_mig {P_INT*V_MIG*GPA_NM3:.5f} eV, P*v_sol {P_INT*V_SOL*GPA_NM3:.5f} eV")
print(f"beta {beta:.4f}")
print(f"Interface D/D0 {diffusivity(P_INT)/D0:.4f}, S/S0 {S_int/S0:.4f}")
print(f"Unstressed transport resistance {R0:.4e} Torr cm2 s")
print(f"Integral of 1/(DS) {R_DS:.4e} Torr cm2 s, ratio {R_DS/R0:.4f}")
print(f"(1/S0) integral of 1/D {R_D:.4e} Torr cm2 s, ratio {R_D/R0:.4f}")
print(f"Reaction resistance, stressed S {R_react:.4e} Torr cm2 s")
print(f"Reaction resistance, S0 {1/(K_REACT*S0):.4e} Torr cm2 s")
print(f"Flux, integral law {J:.5e} cm^-2 s^-1")
print(f"Flux, hopping chain {J_hop:.5e} cm^-2 s^-1")
print(f"Flux, Fick model {J_fick:.5e} cm^-2 s^-1, ratio {J_fick/J:.4f}")
print(f"Flux, no stress {J_free:.5e} cm^-2 s^-1, ratio {J_free/J:.4f}")
print(f"Growth rate {growth*1e7*3600:.3f} nm/h")
print(f"Growth rate, Fick model {J_fick/N_OXIDE*1e7*3600:.3f} nm/h")
print(f"Growth rate, no stress {J_free/N_OXIDE*1e7*3600:.3f} nm/h")
print(f"Activity: middle {a_mid:.2f} Torr, interface {a_int:.2f} Torr")
print(f"c: surface {c_surf:.4e}, middle {c_mid:.4e} cm^-3")
print(f"c: interface {c_int:.4e} cm^-3")
print("-- Equal activities at both faces, linear stress")
print(f"c: surface {c_eq[0]:.4e}, interface {c_eq[-1]:.4e} cm^-3")
print(f"Hopping flux below 1e-9 of {J_scale:.3e} cm^-2 s^-1: {abs(J_eq)<1e-9*J_scale}")
print(f"False Fick flux {J_eq_fick:.4e} cm^-2 s^-1")
print("-- Uphill case, P = P_int*(0.4 + 0.8 sin(5x/X))")
print(f"Activities: in {GAS:.0f} Torr, out {A_OUT:.0f} Torr")
print(f"c: in {c_wavy[0]:.4e}, out {c_wavy[-1]:.4e} cm^-3")
print(f"Flux: hopping {J_wavy:.4e}, integral {J_wavy_formula:.4e} cm^-2 s^-1")
print(f"Flux, Fick model {J_wavy_fick:.4e} cm^-2 s^-1")
print("-- Neglected effects (rough inputs)")
print(f"Flux ratio, v_mig all along x {J_normal/J:.3f}")
print(f"Flux ratio, v_mig all in plane {J_inplane/J:.3f}")
print(f"Flux ratio, k with isotropic volume {V_REACT:.2f} nm3 {J_k/J:.3f}")
print(f"Viscosity {VISCOSITY:.0e} Pa s, shear modulus {SHEAR/1e9:.0f} GPa")
print(f"Pure-shear relaxation time {relax_time:.2e} s")
print(f"Decay length for this time, constant growth rate {relax_length*1e7:.1f} nm")
print(f"Flux ratio, profile for pure-shear time {J_relaxed/J:.3f}")
print(f"Transit time {transit:.3f} s, growth time {growth_time:.2e} s")
print(f"Gas film: D {GAS_DIFF:.0f} cm2/s, layer {GAS_LAYER:.0f} cm")
print(f"Gas-film share of resistance, at most {R_gas/(R_DS+R_react):.1e}")
print(f"Film-filling flux share, order of c/N {c_surf/N_OXIDE:.1e}")
print(f"Site filling {c_surf/SITES:.1e} for {SITES:.0e} sites per cm3")
print(f"Biaxial modulus {BIAXIAL_MODULUS:.0f} GPa")
print(f"Oxidant-made stress {self_stress*1e6:.1f} kPa, exponent {self_exponent:.1e}")
print("OK")
```

Printed output:

```
Temperature 1223.15 K, kT 0.10540 eV
Oxide thickness 200 nm, gas 760 Torr
D0 5.0e-09 cm2/s, S0 7.0e+13 cm^-3 Torr^-1
Reaction constant k 2.50e-04 cm/s
v_mig 0.030 nm3, v_sol 0.020 nm3
Interface pressure 0.30 GPa, biaxial 0.45 GPa
O2 per oxide volume 2.20e+22 cm^-3
P*v_mig 0.05617 eV, P*v_sol 0.03745 eV
beta 0.8882
Interface D/D0 0.5869, S/S0 0.7010
Unstressed transport resistance 5.7143e-11 Torr cm2 s
Integral of 1/(DS) 9.2050e-11 Torr cm2 s, ratio 1.6109
(1/S0) integral of 1/D 7.5477e-11 Torr cm2 s, ratio 1.3209
Reaction resistance, stressed S 8.1520e-11 Torr cm2 s
Reaction resistance, S0 5.7143e-11 Torr cm2 s
Flux, integral law 4.37864e+12 cm^-2 s^-1
Flux, hopping chain 4.37864e+12 cm^-2 s^-1
Flux, Fick model 5.73065e+12 cm^-2 s^-1, ratio 1.3088
Flux, no stress 6.65000e+12 cm^-2 s^-1, ratio 1.5187
Growth rate 7.165 nm/h
Growth rate, Fick model 9.377 nm/h
Growth rate, no stress 10.882 nm/h
Activity: middle 602.50 Torr, interface 356.95 Torr
c: surface 5.3200e+16, middle 3.5311e+16 cm^-3
c: interface 1.7515e+16 cm^-3
-- Equal activities at both faces, linear stress
c: surface 5.3200e+16, interface 3.7291e+16 cm^-3
Hopping flux below 1e-9 of 8.256e+12 cm^-2 s^-1: True
False Fick flux 3.0110e+12 cm^-2 s^-1
-- Uphill case, P = P_int*(0.4 + 0.8 sin(5x/X))
Activities: in 760 Torr, out 608 Torr
c: in 4.6152e+16, out 4.8490e+16 cm^-3
Flux: hopping 1.4988e+12, integral 1.4988e+12 cm^-2 s^-1
Flux, Fick model -4.2525e+11 cm^-2 s^-1
-- Neglected effects (rough inputs)
Flux ratio, v_mig all along x 1.156
Flux ratio, v_mig all in plane 0.918
Flux ratio, k with isotropic volume 0.01 nm3 0.916
Viscosity 1e+15 Pa s, shear modulus 30 GPa
Pure-shear relaxation time 3.33e+04 s
Decay length for this time, constant growth rate 66.3 nm
Flux ratio, profile for pure-shear time 1.090
Transit time 0.136 s, growth time 1.00e+05 s
Gas film: D 2 cm2/s, layer 1 cm
Gas-film share of resistance, at most 3.6e-07
Film-filling flux share, order of c/N 2.4e-06
Site filling 5.3e-04 for 1e+20 sites per cm3
Biaxial modulus 80 GPa
Oxidant-made stress 28.4 kPa, exponent 5.6e-05
OK
```
